# Class-A output power lost to current collapse in a GaN transistor: a numerical check

```python
"""Output-power loss of a class-A transistor stage caused by current collapse.

Result under test: with load and quiescent current both optimized, the largest
unclipped sine-wave output is P = (V_DD - V_k) * I_max / 4 if V_k <= V_DD/2.
V_DD: supply voltage; V_k: knee voltage, where the ohmic branch reaches I_max;
I_max: maximum drain current; I_Q: quiescent current; R: load resistance.
The tests search over bias and load with sampled waveforms confined to the
allowed current-voltage region. Units: V, A, ohm, W unless stated otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

V_DD = 28.0
KNEE_FRESH, KNEE_COLLAPSED = 5.0, 10.0
IMAX_FRESH = 1.0                       # 1 mm gate width
CURRENT_FACTOR = 0.8
IMAX_COLLAPSED = CURRENT_FACTOR * IMAX_FRESH
WAVE = np.cos(2 * np.pi * np.arange(16) / 16)


def db_loss(before, after):
    return 10 * np.log10(before / after)


def sharp_boundary(knee, imax):
    return lambda v: np.minimum(imax, imax * v / knee)


def soft_boundary(knee, imax):
    def current(v):
        x = v / knee
        return imax * x / (1 + x**4)**0.25
    return current


def unclipped_power(bias, load, boundary):
    """Largest unclipped sine power, found by bisection on the amplitude."""
    bias, load = np.broadcast_arrays(np.asarray(bias, float),
                                     np.asarray(load, float))
    low, high = np.zeros(bias.shape), np.ones(bias.shape)
    for _ in range(40):
        mid = (low + high) / 2
        i = bias[..., None] + mid[..., None] * WAVE
        v = V_DD - (load * mid)[..., None] * WAVE
        allowed = np.all((i >= -1e-9) & (i <= boundary(v) + 1e-9), axis=-1)
        low, high = np.where(allowed, mid, low), np.where(allowed, high, mid)
    i_ac = low[..., None] * WAVE
    v_ac = -load[..., None] * i_ac
    return np.mean(-v_ac * i_ac, axis=-1)


BIAS_GRID = np.linspace(0.05, 0.80, 76)
LOAD_GRID = np.linspace(10.0, 120.0, 221)


def search(boundary):
    power = unclipped_power(BIAS_GRID[:, None], LOAD_GRID[None, :], boundary)
    row, col = np.unravel_index(np.argmax(power), power.shape)
    return power[row, col], BIAS_GRID[row], LOAD_GRID[col]


def best_power(knee, imax):
    return (V_DD - knee) * imax / 4


def best_load(knee, imax):
    return 2 * (V_DD - knee) / imax


# Both optima, and each part of the collapse acting alone.
cases = {
    "fresh": (KNEE_FRESH, IMAX_FRESH),
    "collapsed": (KNEE_COLLAPSED, IMAX_COLLAPSED),
    "knee only": (KNEE_COLLAPSED, IMAX_FRESH),
    "current only": (KNEE_FRESH, IMAX_COLLAPSED),
}
found = {}
for name, (knee, imax) in cases.items():
    found[name] = search(sharp_boundary(knee, imax))
    power, bias, load = found[name]
    assert abs(power - best_power(knee, imax)) < 1e-6, name
    assert abs(bias - imax / 2) < 1e-6, name
    assert abs(load - best_load(knee, imax)) < 1e-6, name

p_fresh = best_power(*cases["fresh"])
p_coll = best_power(*cases["collapsed"])
r_fresh = best_load(*cases["fresh"])
r_coll = best_load(*cases["collapsed"])
loss = db_loss(p_fresh, p_coll)
loss_knee = db_loss(V_DD - KNEE_FRESH, V_DD - KNEE_COLLAPSED)
loss_current = db_loss(1.0, CURRENT_FACTOR)
assert abs(db_loss(found["fresh"][0], found["collapsed"][0])
           - loss_knee - loss_current) < 1e-5
assert abs(loss - 2.0) < 0.05

# Beyond half the supply voltage the corner is no longer the best upper end.
knee_large = 18.0
p_large_search = search(sharp_boundary(knee_large, IMAX_FRESH))[0]
p_large_half = V_DD**2 * IMAX_FRESH / (16 * knee_large)
p_large_corner = best_power(knee_large, IMAX_FRESH)
assert abs(p_large_search / p_large_half - 1) < 0.01   # finite grid spacing
assert p_large_search > 1.05 * p_large_corner

# Partial readjustment after collapse.
collapsed_curve = sharp_boundary(KNEE_COLLAPSED, IMAX_COLLAPSED)
bias_old = IMAX_FRESH / 2
r_on_coll = KNEE_COLLAPSED / IMAX_COLLAPSED
amp_old_load = V_DD / (r_fresh + 2 * r_on_coll)
p_old_load = amp_old_load**2 * r_fresh / 2
amp_old_bias = IMAX_COLLAPSED - bias_old
r_old_bias = (V_DD - KNEE_COLLAPSED) / amp_old_bias
p_old_bias = amp_old_bias**2 * r_old_bias / 2
p_both_old = amp_old_bias**2 * r_fresh / 2
fine_bias = np.linspace(0.05, 0.80, 7501)
fine_load = np.linspace(10.0, 120.0, 2201)
scan_bias = unclipped_power(fine_bias, r_fresh, collapsed_curve).max()
scan_load_values = unclipped_power(bias_old, fine_load, collapsed_curve)
assert abs(scan_bias / p_old_load - 1) < 5e-4          # finite grid spacing
assert abs(scan_load_values.max() - p_old_bias) < 1e-6
assert abs(fine_load[np.argmax(scan_load_values)] - r_old_bias) < 1e-6
assert abs(float(unclipped_power(bias_old, r_fresh, collapsed_curve))
           - p_both_old) < 1e-6

# Energy balance from the waveforms at the searched optima.
energy = {}
for name in ("fresh", "collapsed"):
    knee, imax = cases[name]
    power, bias, load = found[name]
    amplitude = np.sqrt(2 * power / load)
    i = bias + amplitude * WAVE
    v = V_DD - load * amplitude * WAVE
    dc_power, heat = np.mean(V_DD * i), np.mean(v * i)
    efficiency = (V_DD - knee) / (2 * V_DD)
    assert abs(power / dc_power - efficiency) < 1e-6
    assert abs(heat - (V_DD * imax / 2 - best_power(knee, imax))) < 1e-6
    assert abs(v.max() - (2 * V_DD - knee)) < 1e-5
    energy[name] = (dc_power, heat, efficiency, v.max())

# Rounded knee with the same ohmic slope and the same limiting current.
soft = {}
for name in ("fresh", "collapsed"):
    curve = soft_boundary(*cases[name])
    optimum = minimize_scalar(lambda v: -(V_DD - v) * curve(v) / 4,
                              bounds=(0.1, V_DD - 0.1), method="bounded")
    soft[name] = -optimum.fun
    assert abs(search(curve)[0] / soft[name] - 1) < 0.01  # finite grid
soft_loss = db_loss(soft["fresh"], soft["collapsed"])

# Cooler channel after collapse: current recovers, knee voltage held fixed.
R_THERMAL = 10.0                       # K/W, rough, for 1 mm gate width
CURRENT_SLOPE = 0.002                  # fractional current loss per K, rough
T_BASE = 300.0                         # K
heat_fresh = energy["fresh"][1]
heat_per_amp = V_DD / 2 - (V_DD - KNEE_COLLAPSED) / 4


def thermal_mismatch(imax):
    cooling = R_THERMAL * (heat_fresh - heat_per_amp * imax)
    return imax - IMAX_COLLAPSED * (1 + CURRENT_SLOPE * cooling)


imax_thermal = brentq(thermal_mismatch, 0.5, 1.0)
thermal_loss = db_loss(p_fresh, best_power(KNEE_COLLAPSED, imax_thermal))
t_channel = T_BASE + R_THERMAL * heat_fresh

# Trap emission time from detailed balance, compared with a carrier period.
TRAP_DEPTH_EV, CROSS_SECTION_CM2, MASS_RATIO = 0.6, 1e-15, 0.2
FREQUENCY_GHZ = 3.0
mass = MASS_RATIO * const.m_e
kt = const.k * t_channel
density_states = 2 * (2 * np.pi * mass * kt / const.h**2)**1.5
integral = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, np.inf)[0]
density_integral = (2 * mass * kt / const.hbar**2)**1.5 * integral / (2*np.pi**2)
assert abs(density_integral / density_states - 1) < 1e-6
speed = np.sqrt(8 * kt / (np.pi * mass))
emission_time = np.exp(TRAP_DEPTH_EV * const.e / kt) / (
    CROSS_SECTION_CM2 * 1e-4 * speed * density_states)
period = 1e-9 / FREQUENCY_GHZ
assert emission_time > 1000 * period
BREAKDOWN = 150.0                      # V, rough
assert energy["fresh"][3] < BREAKDOWN

print(f"Supply voltage: {V_DD:.1f} V")
print(f"Knee voltage fresh, collapsed: {KNEE_FRESH:.1f}, {KNEE_COLLAPSED:.1f} V")
print(f"Maximum current fresh, collapsed: {IMAX_FRESH:.2f}, {IMAX_COLLAPSED:.2f} A")
print(f"Voltage amplitude fresh, collapsed: {V_DD-KNEE_FRESH:.1f}, "
      f"{V_DD-KNEE_COLLAPSED:.1f} V")
print(f"Optimum bias fresh, collapsed: {IMAX_FRESH/2:.2f}, {IMAX_COLLAPSED/2:.2f} A")
print(f"Optimum load fresh, collapsed: {r_fresh:.2f}, {r_coll:.2f} ohm")
print(f"Output power fresh, collapsed: {p_fresh:.3f}, {p_coll:.3f} W")
print(f"Output level fresh, collapsed: {10*np.log10(1000*p_fresh):.2f}, "
      f"{10*np.log10(1000*p_coll):.2f} dBm")
print(f"Searched power fresh, collapsed: {found['fresh'][0]:.3f}, "
      f"{found['collapsed'][0]:.3f} W")
print(f"Power ratio collapsed/fresh: {p_coll/p_fresh:.4f}")
print(f"Loss from knee alone: {loss_knee:.3f} dB")
print(f"Loss from current alone: {loss_current:.3f} dB")
print(f"Total loss, load and bias reoptimized: {loss:.3f} dB")
print(f"On-resistance after collapse: {r_on_coll:.2f} ohm")
print(f"Old load, new bias: bias {amp_old_load:.4f} A, power {p_old_load:.3f} W, "
      f"loss {db_loss(p_fresh, p_old_load):.3f} dB")
print(f"Old bias, new load: amplitude {amp_old_bias:.2f} A, load {r_old_bias:.2f} ohm")
print(f"Old bias, new load: power {p_old_bias:.3f} W, "
      f"loss {db_loss(p_fresh, p_old_bias):.3f} dB")
print(f"Old bias, old load: power {p_both_old:.3f} W, "
      f"loss {db_loss(p_fresh, p_both_old):.3f} dB")
for name in ("fresh", "collapsed"):
    dc_power, heat, efficiency, peak = energy[name]
    print(f"{name}: dc power {dc_power:.2f} W, dissipation {heat:.2f} W")
    print(f"{name}: efficiency {100*efficiency:.2f} %, peak voltage {peak:.1f} V")
print(f"Condition check, knee voltage: {knee_large:.1f} V")
print(f"Condition check, power searched, half-supply rule, corner rule: "
      f"{p_large_search:.3f}, {p_large_half:.3f}, {p_large_corner:.3f} W")
print(f"Rounded knee, power fresh, collapsed: {soft['fresh']:.3f}, "
      f"{soft['collapsed']:.3f} W")
print(f"Rounded knee, loss: {soft_loss:.3f} dB")
print(f"Rough thermal resistance: {R_THERMAL:.1f} K/W")
print(f"Rough current decrease with temperature: {100*CURRENT_SLOPE:.2f} %/K")
print(f"Base temperature, fresh channel temperature: {T_BASE:.0f}, {t_channel:.1f} K")
print(f"Collapsed maximum current with cooling: {imax_thermal:.4f} A")
print(f"Loss with cooling included: {thermal_loss:.3f} dB")
print(f"Rough breakdown voltage: {BREAKDOWN:.0f} V")
print(f"Trap depth: {TRAP_DEPTH_EV:.2f} eV; cross section: {CROSS_SECTION_CM2:.1e} cm2")
print(f"Effective mass ratio: {MASS_RATIO:.2f}; carrier frequency: {FREQUENCY_GHZ:.1f} GHz")
print(f"Trap emission time: {1e3*emission_time:.2g} ms")
print(f"Carrier period: {1e9*period:.3f} ns")
print(f"Emission time / carrier period: {emission_time/period:.1e}")
print("PASS")
```

Running it gives:

```
Supply voltage: 28.0 V
Knee voltage fresh, collapsed: 5.0, 10.0 V
Maximum current fresh, collapsed: 1.00, 0.80 A
Voltage amplitude fresh, collapsed: 23.0, 18.0 V
Optimum bias fresh, collapsed: 0.50, 0.40 A
Optimum load fresh, collapsed: 46.00, 45.00 ohm
Output power fresh, collapsed: 5.750, 3.600 W
Output level fresh, collapsed: 37.60, 35.56 dBm
Searched power fresh, collapsed: 5.750, 3.600 W
Power ratio collapsed/fresh: 0.6261
Loss from knee alone: 1.065 dB
Loss from current alone: 0.969 dB
Total loss, load and bias reoptimized: 2.034 dB
On-resistance after collapse: 12.50 ohm
Old load, new bias: bias 0.3944 A, power 3.577 W, loss 2.061 dB
Old bias, new load: amplitude 0.30 A, load 60.00 ohm
Old bias, new load: power 2.700 W, loss 3.283 dB
Old bias, old load: power 2.070 W, loss 4.437 dB
fresh: dc power 14.00 W, dissipation 8.25 W
fresh: efficiency 41.07 %, peak voltage 51.0 V
collapsed: dc power 11.20 W, dissipation 7.60 W
collapsed: efficiency 32.14 %, peak voltage 46.0 V
Condition check, knee voltage: 18.0 V
Condition check, power searched, half-supply rule, corner rule: 2.720, 2.722, 2.500 W
Rounded knee, power fresh, collapsed: 4.990, 3.030 W
Rounded knee, loss: 2.167 dB
Rough thermal resistance: 10.0 K/W
Rough current decrease with temperature: 0.20 %/K
Base temperature, fresh channel temperature: 300, 382.5 K
Collapsed maximum current with cooling: 0.8090 A
Loss with cooling included: 1.985 dB
Rough breakdown voltage: 150 V
Trap depth: 0.60 eV; cross section: 1.0e-15 cm2
Effective mass ratio: 0.20; carrier frequency: 3.0 GHz
Trap emission time: 0.92 ms
Carrier period: 0.333 ns
Emission time / carrier period: 2.7e+06
PASS
```
